# The level in the occupation function is a Gibbs free energy

**Student:** A donor level is an electron's energy. Why should an entropy appear in it?

**Lecturer:** Because the occupation function compares two states of the whole crystal, with and without the electron on the donor. The lattice vibrations, the volume and the spin choices may differ between them. Take

$$D^0 \rightleftharpoons D^+ + e^-$$

at fixed temperature $T$ and pressure $p$. Let $N_0$, $N_+$ and $n$ be the densities of neutral donors, ionised donors and band electrons, and $\mu$ the Fermi level. The claim is

$$K\equiv\frac{nN_+}{N_0}=N_c\,e^{-\Delta G/kT},\qquad \Delta G=\Delta H-T\Delta S .$$

The symbol $\Delta$ means products minus reactants, with the electron placed in one band-edge state of definite spin. Its motion and spin choice are counted in $N_c$.

**Student:** Then prove it twice, so that I can't blame the method.

## First derivation: weigh the microstates of one donor

**Lecturer:** Let a crystal with one donor exchange energy, volume and electrons with its surroundings. A microstate $i$ with $\nu_i$ electrons has the weight $\exp[-(E_i+pV_i-\mu\nu_i)/kT]$. For each charge state, sum the part without $\mu$:

$$Y=\sum_i e^{-(E_i+pV_i)/kT},\qquad G=-kT\ln Y .$$

The neutral state has one electron more than the ionised state, so their probabilities obey

$$\frac{P_0}{P_+}=e^{\mu/kT}\frac{Y_0}{Y_+}=e^{(\mu-\varepsilon)/kT},\qquad \varepsilon=G_0-G_+ .$$

With $P_0+P_+=1$,

$$P_0=\frac{1}{1+e^{(\varepsilon-\mu)/kT}} .$$

The level $\varepsilon$ is a difference of Gibbs free energies.

**Student:** Where did the spin degeneracy go?

**Lecturer:** Into $\varepsilon$. If every level of the neutral donor is $g_0$-fold and every level of the ionised one $g_+$-fold, then $Y_0$ and $Y_+$ carry these factors. They contribute $k\ln(g_+/g_0)$ to $\Delta S$. For $g_0=$ 2 and $g_+=$ 1 that is −0.693 $k$. Writing the degeneracy in front of the exponential as well would count it twice.

**Student:** You still need the band.

**Lecturer:** Let $G_c$ be the free energy of adding an electron at the band edge. A state with kinetic energy $\epsilon$ then has the level $G_c+\epsilon$. If $G_c-\mu\gg kT$, its mean occupation is $e^{(\mu-G_c-\epsilon)/kT}$. For an isotropic parabolic edge of mass $m$, with both spins,

$$n=e^{(\mu-G_c)/kT}\int_0^\infty\frac{\sqrt{2}}{\pi^2}\left(\frac{m}{\hbar^2}\right)^{3/2}\!\sqrt{\epsilon}\,e^{-\epsilon/kT}d\epsilon=N_c\,e^{(\mu-G_c)/kT},$$

$$\frac{N_c}{2}=\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2}.$$

For independent donors $N_+/N_0=P_+/P_0=e^{(\varepsilon-\mu)/kT}$. Multiplying by $n$ removes $\mu$:

$$K=N_c\,e^{-(G_c-\varepsilon)/kT},\qquad \Delta G=G_c+G_+-G_0 .$$

**Student:** And the enthalpy? So far you have one number per temperature.

**Lecturer:** Put $\beta=1/kT$. At fixed $p$, differentiating the sum gives $\partial\ln Y/\partial\beta=-\langle E+pV\rangle=-H$. Now $K/N_c$ is the ratio of two such sums: the crystal with $D^+$ and a distant band-edge electron, over the crystal with $D^0$. Hence

$$\frac{\partial\ln(K/N_c)}{\partial\beta}=-\Delta H .$$

Defining $\Delta S=(\Delta H-\Delta G)/T$ gives $K/N_c=e^{\Delta S/k}e^{-\Delta H/kT}$. On a plot of $\ln(K/N_c)$ against $1/T$, the tangent has slope $-\Delta H/k$ and its intercept at $1/T=0$ is $\Delta S/k$.

## Second derivation: minimise the free energy of a closed crystal

**Student:** That used a reservoir. Suppose the crystal is closed to electrons.

**Lecturer:** Then drop $\mu$ and count arrangements. The crystal has volume $V$, $M$ donors, of which $M_+$ are ionised and $M_0=M-M_+$ neutral, and $Q$ band electrons. Let $G_0$, $G_+$ and $G_c$ now be thermodynamic free energies per neutral donor, ionised donor and band-edge electron, internal degeneracy included. The donors can be arranged in $M!/(M_0!\,M_+!)$ ways. The dilute electron gas has the partition function $z^Q/Q!$, with

$$\frac{z}{2}=V\left[\int_{-\infty}^{\infty}\frac{dq}{2\pi\hbar}\,e^{-q^2/2mkT}\right]^3=\frac{VN_c}{2} ,$$

where $q$ is one momentum component. Thus, up to a constant,

$$G_{\rm tot}=M_0G_0+M_+G_++QG_c-kT\ln\frac{M!}{M_0!\,M_+!}-kT\ln\frac{(N_cV)^Q}{Q!} .$$

One ionisation changes $M_+$ and $Q$ by $+1$ and $M_0$ by $-1$. With Stirling's formula, and with $V$ held constant in the counting term, the minimum requires

$$0=G_++G_c-G_0+kT\ln\frac{M_+}{M_0}+kT\ln\frac{Q}{N_cV} .$$

Since $n=Q/V$ and $M_+/M_0=N_+/N_0$, this is $K=N_ce^{-\Delta G/kT}$ again.

**Student:** With no sum over the donor's microstates, what gives you the slope?

**Lecturer:** Thermodynamics: $\Delta S=-(\partial\Delta G/\partial T)_p$ and $\Delta H=\Delta G+T\Delta S$. Therefore

$$\left(\frac{\partial(\Delta G/T)}{\partial(1/T)}\right)_p=\Delta G-T\left(\frac{\partial\Delta G}{\partial T}\right)_p=\Delta H ,$$

which gives the same slope and intercept.

## The silicon gap as a reaction

**Student:** Does a band gap fit this? There is no donor in it.

**Lecturer:** Use the reaction $0\rightleftharpoons e^-+h^+$. For $Q$ pairs, the second method gives

$$G_{\rm tot}=Q\,\Delta G-kT\ln\frac{(N_cV)^Q}{Q!}-kT\ln\frac{(N_vV)^Q}{Q!},$$

where $N_v$ is the valence-band counterpart of $N_c$. Its minimum is at $np=N_cN_v\,e^{-\Delta G/kT}$. The gap $E_g(T)$ in this law is the $\Delta G$ of pair formation.

**Student:** But a gap read from a spectrum is an energy difference.

**Lecturer:** At which phonon numbers? Let a pair shift harmonic modes $\omega_j$ by $\delta\omega_j$ at fixed volume. With $\bar n_j$ the mean phonon number,

$$\frac{\partial}{\partial\omega_j}\,kT\ln\!\left(2\sinh\frac{\hbar\omega_j}{2kT}\right)=\hbar\left(\bar n_j+\tfrac12\right).$$

To first order the free energy changes by $\sum_j\hbar\,\delta\omega_j(\bar n_j+\frac12)$, which is the mean energy change at unchanged phonon numbers. By the theorem of small increments, this change at fixed $T,V$ equals the change of $G$ at fixed $T,p$. We take the compiled silicon gap of 1.12 eV at 300 K (Wing 2021) as a gap of this kind.

For its temperature dependence take the model

$$\Delta G=E_0-\frac{aT^2}{T+b},$$

with assumed parameters $a=$ 0.5 meV/K and $b=$ 600 K. Matching the compiled gap gives $E_0=$ 1.17 eV. Differentiation yields

$$\Delta S=\frac{aT(T+2b)}{(T+b)^2},\qquad \Delta H=E_0+\frac{abT^2}{(T+b)^2} .$$

| Model quantity | 300 K | 1300 K |
|---|---:|---:|
| $\Delta G$ (eV) | 1.12 | 0.725 |
| $\Delta H$ (eV) | 1.20 | 1.31 |
| $\Delta S$ (meV/K) | 0.278 | 0.450 |
| $e^{\Delta S/k}$ | 25.1 | 186 |
| $np/(N_cN_v)$ | 1.53 × 10⁻¹⁹ | 0.00154 |

**Student:** The gap shrinks while the Arrhenius slope steepens? That looks like a contradiction.

**Lecturer:** The term $T\Delta S$ separates them. In the model $\Delta H$ rises with $T$, while $\Delta G$ falls. A straight line through the two values of $\ln[np/(N_cN_v)]$ gives 1.24 eV. This is the average of $\Delta H$ over $1/T$, so it lies between the two tabulated enthalpies.

**Student:** And if I plot $\ln(np)$ without dividing by $N_cN_v$?

**Lecturer:** With temperature-independent masses, $N_cN_v\propto T^3$. The local slope then gives $\Delta H+3kT$, and the extra term at 1300 K is 0.336 eV.

## What each route assumes

**Student:** So which premises am I buying?

**Lecturer:** Both routes assume thermal equilibrium at fixed $T$ and $p$, two charge states per donor, independent donors, and a dilute electron gas at a parabolic edge.

- **The first route** assumes a reservoir with a defined $\mu$ and Gibbs weights for the microstates. It applies to a single donor, and it identifies $\Delta H$ as a difference of mean $E+pV$.
- **The second route** assumes a closed crystal, additive free energies, and numbers large enough for Stirling's formula. It also drops the change of $V$ per ionisation from the counting term. It needs no list of the donor's microstates, but it takes $G_0$, $G_+$ and $G_c$ as given functions of $T$ and $p$.

The silicon table adds the assumed $a$ and $b$ and the reading of the compiled gap as $\Delta G$. Its entries at 1300 K therefore belong to the model.